Q: Where does the √E drift law for hot carriers come from, and does it bound the mean energy of electrons in N₂?

Electrons drift in a uniform, constant electric field. They scatter almost elastically, and their mean free path does not depend on energy. In a weak field the drift velocity is v_d = μ₀E. How do I get from the Boltzmann equation to the strong-field energy distribution exp[−(ε/ε₀)²] and to v_d ∝ √E, with all prefactors? I would like one derivation that covers both electrons scattered by acoustic phonons in a semiconductor and electrons in a gas.

My case is nitrogen as a process gas at low E/N. The electrons there can also excite the molecules. Can a model with elastic collisions alone still give an upper bound on the mean electron energy?

A: Both cases lead to the same balance of fluxes along the energy axis. The field pushes electrons up in energy, and the scatterers bring them down. Solving that balance gives the distribution, two integrals give the mean energy and the drift velocity, and an inequality gives the bound.

1. PREMISES AND CONVENTIONS

The elementary charge e and the field strength E are positive, and the z axis points along the force eE on an electron. An electron has mass m (the effective mass of an isotropic parabolic band in the semiconductor), speed v and kinetic energy ε = mv²/2. The symbol ε₀ denotes an energy, not the vacuum permittivity. A prime means d/dε, and k is Boltzmann's constant.

(a) The electron gas is uniform, steady and non-degenerate. Electrons do not collide with each other, and their number is conserved.

(b) The velocity distribution is f = f₀(ε) + f₁(ε) cosθ, where θ is the angle between the velocity and z. Higher angular terms are dropped.

(c) Collisions relax f₁ at the rate v/ℓ, with a constant mean free path ℓ for momentum transfer. In a gas of molecular density N and momentum-transfer cross-section σ, ℓ = 1/(Nσ).

(d) The scatterers are in equilibrium at temperature T, and the energy exchanged in one collision is small compared with kT and with ε.

Two kinds of scatterer are treated together by means of a speed u:

• Gas: molecules of mass M ≫ m, with u = √(kT/M), the r.m.s. value of one component of the molecular velocity.

• Acoustic phonons: u is the speed of sound. A phonon of momentum q has energy uq ≪ kT, so the mean phonon number is kT/(uq). The squared coupling of a deformation potential is proportional to q. The product of the two is independent of q, so scattering is isotropic and its rate follows the density of final states, which is proportional to v. That is a constant ℓ.

2. THE ANISOTROPIC PART

The steady Boltzmann equation is

  (eE/m) ∂f/∂v_z = (change of f by collisions).

Inserting the form (b) gives

  ∂f/∂v_z = cosθ df₀/dv + cos²θ df₁/dv + sin²θ f₁/v.

The part proportional to cosθ must balance the relaxation of f₁:

  (eE/m) df₀/dv = −(v/ℓ) f₁.

Since d/dv = mv d/dε, this is

  f₁ = −eEℓ f₀′.  (1)

3. THE FLUX DRIVEN BY THE FIELD

The average of cos²θ over all directions is 1/3 and that of sin²θ is 2/3. The isotropic part of ∂f/∂v_z is therefore

  (1/3) df₁/dv + 2f₁/(3v) = [1/(3v²)] d(v²f₁)/dv.

Multiply by eE/m and integrate over the velocity sphere of radius v. The result is the number of electrons, per volume and time, that the field carries up through the energy ε:

  J_F = 4πeE v² f₁/(3m).

Let g = 4πv/m, so that g f₀ dε is the number of electrons per volume between ε and ε + dε. With (1),

  J_F = −g v ℓ (eE)² f₀′/3.  (2)

4. THE FLUX DRIVEN BY COLLISIONS

Let S(a,b) da db be the rate of transitions from energy a to energy b when f₀ = exp(−ε/kT). Detailed balance requires S(a,b) = S(b,a). For a general f₀ write f₀ = φ exp(−ε/kT). The rate from a to b is then S(a,b)φ(a), and the net upward flux through ε is

  J_C = ∫∫ S(a,b) [φ(a) − φ(b)] da db, taken over a < ε < b.

Put δ = b − a. Because the energy steps are small, φ(a) − φ(b) = −δ φ′(ε) to leading order. For a given δ, the starting energy a covers an interval of length δ. Hence

  J_C = −φ′ ∫₀^∞ S δ² dδ.

Let A be the sum of δ² over the collisions of one electron per unit time. Upward and downward steps contribute equally to A at leading order, so the integral is half of g A exp(−ε/kT). Since exp(−ε/kT) φ′ = f₀′ + f₀/kT,

  J_C = −(1/2) g A (f₀′ + f₀/kT).  (3)

It remains to find A. Let **q** be the change of the electron's momentum.

• Gas: in the frame of a heavy molecule moving with velocity **V**, the electron keeps its speed. Back in the laboratory frame this means that its energy changes by δ = **V**·**q**. The components of **V** are independent with variance u², so the average of δ² at given **q** is u²q².

• Phonons: absorption and emission give δ = ±uq, so δ² = u²q².

The two cases agree. For a deflection by the angle χ at nearly constant speed, q² = 2m²v²(1 − cosχ). The sum of (1 − cosχ) over collisions per unit time is the momentum relaxation rate v/ℓ. Therefore

  A = 2m²v²u² (v/ℓ) = 4mu²ε v/ℓ,

  J_C = −g (v/ℓ) 2mu²ε (f₀′ + f₀/kT).  (4)

A check on the second term in the gas: with u² = kT/M it describes an energy loss of 2(m/M)ε per mean free path. Directly, a molecule at rest takes up the recoil energy q²/(2M). For isotropic scattering the average of q² is 2m²v² = 4mε, which again gives 2(m/M)ε.

5. THE DISTRIBUTION AT ANY FIELD

In the steady state, with no sources or sinks and no flux through ε = 0, the net flux vanishes at every energy: J_F + J_C = 0. Inserting (2) and (4) and dividing by −2gmu²εv/ℓ gives

  (1 + p kT/ε) f₀′ = −f₀/kT,  p = (eEℓ)²/(6mu²kT).  (5)

The pure number p measures the field. With x = ε/kT, equation (5) reads d(ln f₀)/dx = −x/(x + p) = −1 + p/(x + p), and integration yields

  f₀ ∝ (1 + x/p)^p exp(−x).  (6)

For p → 0 this is the Maxwell distribution.

6. THE STRONG-FIELD LIMIT

Define

  ε₀ = kT √(2p),  s = √(2p),  y = ε/ε₀ = x/s.

In terms of y, equation (5) integrates to

  ln f₀ = −∫₀^y 2w/(1 + 2w/s) dw,  (7)

with f₀ normalised to 1 at y = 0. As p → ∞ at fixed y, the denominator tends to 1, so

  f₀ → exp(−y²) = exp[−(ε/ε₀)²].  (8)

This is the Druyvesteyn distribution. Its width follows from (5):

  ε₀² = (eEℓ)² kT/(3mu²),

and in a gas, where kT/u² = M,

  ε₀² = M(eEℓ)²/(3m).  (9)

The temperature has dropped out of the gas result.

Moments of f₀ tend to those of (8) as well. The integrand in (7) grows with s, so f₀ at fixed y falls as p rises. For all p ≥ 1 it lies below its value at p = 1, which is (1 + x) exp(−x) with x = y√2. That function has finite moments, so dominated convergence permits taking the limit under the integral.

7. MEAN ENERGY

The density of states is proportional to √ε. With the substitution t = y²,

  ∫₀^∞ y^n exp(−y²) dy = (1/2) Γ((n+1)/2).

The mean energy is the ratio of the integrals with n = 3/2 and n = 1/2:

  ⟨ε⟩ = ε₀ Γ(5/4)/Γ(3/4) = 0.740 ε₀.  (10)

8. DRIFT VELOCITY

The drift velocity is the average of v cosθ. The f₀ term averages to zero over angles, and the f₁ term gives a factor 1/3:

  v_d = (1/3) ∫ v f₁ g dε / ∫ f₀ g dε.

Insert (1), g ∝ v and v = √(2ε/m), then integrate by parts in the numerator. The boundary term ε f₀ vanishes at both ends, and

  v_d = (eEℓ/3) √(2/m) ∫₀^∞ f₀ dε / ∫₀^∞ √ε f₀ dε.  (11)

Weak field. With f₀ = exp(−ε/kT) the two integrals are kT and (√π/2)(kT)^(3/2), so

  μ₀ = v_d/E = 4eℓ/[3√(2πmkT)].  (12)

Solving (12) for eℓ and inserting it into (5) expresses p through the mobility:

  p = (3π/16)(μ₀E/u)²,  ε₀ = kT √(3π/8) μ₀E/u.  (13)

Strong field. With (8) the two integrals in (11) are ε₀√π/2 and ε₀^(3/2) Γ(3/4)/2, so

  v_d = [√π/(3Γ(3/4))] eEℓ √(2/(mε₀)).  (14)

Now replace eEℓ by (3/4) μ₀E √(2πmkT) from (12), and ε₀ by (13). The mass and kT cancel, leaving

  v_d = [π/(2Γ(3/4))] [8/(3π)]^(1/4) √(μ₀Eu) = 1.23 √(μ₀Eu).  (15)

The square root has a simple origin. Equation (14) says v_d ∝ E/√ε₀, and ε₀ is itself proportional to E.

The truncation in (b) can be checked as well. From (1) and (8),

  f₁/f₀ = 2eEℓ ε/ε₀² = 2√(3mu²/kT) (ε/ε₀),  (16)

and in a gas the square root is √(3m/M). The anisotropy at ε = ε₀ is thus small when the molecules are heavy, whatever the field.

9. WHY THE ELASTIC MODEL BOUNDS THE MEAN ENERGY

Add inelastic collisions in which molecules start from their lowest internal state. Let these collisions scatter isotropically and conserve the number of electrons. Each of them lowers the electron's energy, so together they carry a downward flux K(ε) ≥ 0. The balance becomes

  J_F + J_C = K ≥ 0.  (17)

Also let the elastic path ℓ_e(ε) vary with energy, provided that ℓ_e ≤ ℓ with a constant ℓ. In terms of cross-sections, σ = 1/(Nℓ) has to be a lower bound on the elastic momentum-transfer cross-section. The inelastic collisions add to the relaxation of f₁, so the total path ℓ_t that enters J_F satisfies ℓ_t ≤ ℓ_e. The path in J_C is ℓ_e. Equation (17) then gives

  −f₀′/f₀ ≥ (1/kT) / [1 + (eE)²ℓ_tℓ_e/(6mu²ε)]
       ≥ (1/kT) / [1 + (eEℓ)²/(6mu²ε)].

By (5), the last expression is −f_el′/f_el, where f_el is the distribution (6) of the elastic model with constant ℓ. The ratio r = f₀/f_el therefore never increases with energy.

Let P(ε) be the normalised energy distribution of the elastic model, proportional to √ε f_el. Since r does not increase, (a − b)[r(a) − r(b)] ≤ 0 for any two energies a and b. Multiplying by P(a)P(b) and integrating over both energies gives

  ⟨εr⟩_el ≤ ⟨ε⟩_el ⟨r⟩_el.

The mean energy with inelastic losses is ⟨εr⟩_el/⟨r⟩_el, and hence

  ⟨ε⟩ ≤ ⟨ε⟩_el.  (18)

One detail matters when numbers are put in. At finite p, the ratio of (7) to exp(−y²) increases with y. The same argument with the sign reversed shows that ⟨ε⟩_el lies above the limiting value (10). The bound at finite temperature must therefore be computed from (6), while (10) is its limit for p → ∞.

10. ILLUSTRATION: ELECTRONS IN N₂

Take N₂ with M = 28 amu at T = 300 K and E/N = 10⁻²¹ V·m². The model uses an assumed constant momentum-transfer cross-section σ = 10⁻¹⁹ m², so the results below belong to this model. The gas density is not needed separately, because eEℓ = e(E/N)/σ.

Energy gained from the field along one mean free path: eEℓ = 10.0 meV.

Field parameter from (5): p = 1270, so the strong-field limit applies.

Energy scale from (9): ε₀ = 1.30 eV.

Mean energy from the limit (10): 0.965 eV.

Mean energy from the full distribution (6): ⟨ε⟩_el = 0.987 eV, which lies less than 3 percent above the limit.

Drift velocity of the elastic model from (15), with u = 298 m/s and μ₀E = 1.39 × 10⁴ m/s: v_d = 2500 m/s.

Two premises can be checked at ε = ε₀. The anisotropy (16) is f₁/f₀ = 0.0153. The r.m.s. energy step for isotropic scattering, √(4mu²ε₀) = 1.63 meV, is less than a tenth of kT = 25.9 meV.

With inelastic collisions of the kind described in section 9, and an elastic cross-section nowhere below the assumed σ, inequality (18) gives to three figures

  ⟨ε⟩ ≤ 0.987 eV.